# Radicals or Ions from a Tin–Carbon Bond at Zero Hopping: a program that tests the result

```python
"""Two electrons on a carbon-tin bond: two-site Hubbard model.

Result under test: without hopping the ground state is a neutral radical
pair if U > |D|, an ion pair if U < |D|, and degenerate if U = |D|.
U: on-site repulsion; D = e_Sn - e_C: site-energy difference; t: hopping.
W: extra stabilization of an ion pair. Energies in eV, lengths in nm.
The many-electron matrix is built from fermion operators in Fock space.
Carbon excess means its mean electron number minus one.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as boltzmann, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import logsumexp

# Modes: carbon up, carbon down, tin up, tin down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


c = [annihilator(j) for j in range(4)]
number = [op.T @ op for op in c]
for i in range(4):
    for j in range(4):
        expected = np.eye(16) if i == j else np.zeros((16, 16))
        assert np.allclose(c[i] @ c[j].T + c[j].T @ c[i], expected)
carbon_number = number[0] + number[1]
tin_number = number[2] + number[3]
nC = np.rint(np.diag(carbon_number)).astype(int)
nS = np.rint(np.diag(tin_number)).astype(int)
spin_raise = c[0].T @ c[1] + c[2].T @ c[3]


def hamiltonian(U, D, t=0.0, W=0.0, tin_U=None, center=0.0):
    tin_U = U if tin_U is None else tin_U
    H = (center - D / 2) * carbon_number + (center + D / 2) * tin_number
    H = H + U * number[0] @ number[1] + tin_U * number[2] @ number[3]
    hop = c[0].T @ c[2] + c[1].T @ c[3]
    H = H - t * (hop + hop.T)
    return H + W * (carbon_number - np.eye(16)) @ (tin_number - np.eye(16))


def solve(H, electrons=2):
    index = np.flatnonzero(nC + nS == electrons)
    energies, vectors = np.linalg.eigh(H[np.ix_(index, index)])
    return energies, vectors, index


def ground(H, electrons=2):
    energies, vectors, index = solve(H, electrons)
    degeneracy = int(np.sum(energies - energies[0] < 1e-9))
    weights = np.mean(vectors[:, :degeneracy] ** 2, axis=1)
    mean_carbon = weights @ nC[index]
    neutral_weight = weights[nC[index] == 1].sum()
    return energies[0], degeneracy, mean_carbon, neutral_weight


# Zero hopping, including both signs of D and exact equality.
for U_test in (0.5, 2.0, 6.0, 10.0):
    for D_test in (-7.0, -3.0, 0.0, 1.0, 2.0, 4.0, 12.0):
        _, deg, carbon, neutral = ground(hamiltonian(U_test, D_test))
        if U_test > abs(D_test):
            assert deg == 4 and abs(neutral - 1) < 1e-10
        elif U_test < abs(D_test):
            assert deg == 1 and neutral < 1e-10
            assert abs(carbon - (2 if D_test > 0 else 0)) < 1e-10
        else:
            assert deg == 5


def singlet_roots(U, D, t):
    coefficients = [1, -2 * U, U**2 - D**2 - 4 * t**2, 4 * t**2 * U]
    return np.sort(np.roots(coefficients).real)


# Finite hopping: spectrum, spin, and charge as an energy derivative.
for U_test, D_test, t_test in ((10, 3, 2.5), (10, 12, 0.7), (4, 4, 1)):
    energies, vectors, index = solve(hamiltonian(U_test, D_test, t_test))
    roots = singlet_roots(U_test, D_test, t_test)
    assert np.allclose(energies, np.sort(np.r_[roots, 0, 0, 0]), atol=1e-9)
    assert energies[0] < -1e-6
    state = np.zeros(16)
    state[index] = vectors[:, 0]
    assert np.linalg.norm(spin_raise @ state) < 1e-9
    h = 1e-4
    slope = (singlet_roots(U_test, D_test + h, t_test)[0]
             - singlet_roots(U_test, D_test - h, t_test)[0]) / (2 * h)
    excess = ground(hamiltonian(U_test, D_test, t_test))[2] - 1
    assert abs(excess + slope) < 1e-6

# Parameters of the example: rough values, not measured results.
U, D, contrast_D = 10.0, 3.0, 12.0
carbon_level, tin_level = -10.0, -7.0
center = (carbon_level + tin_level) / 2
assert abs(tin_level - carbon_level - D) < 1e-12
bond_t, bond_length = 2.5, 0.22

# Small-hopping energies: the remaining error must scale as t to the fourth.
radical_errors, ion_errors = [], []
for t_test in (0.2, 0.1):
    exact = ground(hamiltonian(U, D, t_test))[0]
    radical_errors.append(abs(exact + 4 * t_test**2 * U / (U**2 - D**2)))
    exact = ground(hamiltonian(U, contrast_D, t_test))[0]
    estimate = U - contrast_D - 2 * t_test**2 / (contrast_D - U)
    ion_errors.append(abs(exact - estimate))
assert 15 < radical_errors[0] / radical_errors[1] < 17
assert 14 < ion_errors[0] / ion_errors[1] < 17
small_t = 0.01
small_excess = ground(hamiltonian(U, D, small_t))[2] - 1
excess_formula = 8 * small_t**2 * U * D / (U**2 - D**2)**2
assert abs(small_excess / excess_formula - 1) < 1e-3
assert abs(ground(hamiltonian(U, contrast_D, small_t))[2] - 2) < 1e-3
resonance_t = 0.001
resonance_H = hamiltonian(U, U, resonance_t)
resonance_energies = solve(resonance_H)[0]
splitting = resonance_energies[4] - resonance_energies[0]
resonance_excess = ground(resonance_H)[2] - 1
assert abs(splitting / (2 * np.sqrt(2) * resonance_t) - 1) < 1e-3
assert abs(resonance_excess - 0.5) < 1e-3


def state_energy(H, carbon, tin):
    return np.diag(H)[(nC == carbon) & (nS == tin)].min()


# Fragment energies on the absolute scale, and other electron counts.
absolute_H = hamiltonian(U, D, center=center)
tin_ionization = state_energy(absolute_H, 0, 0) - state_energy(absolute_H, 0, 1)
carbon_affinity = state_energy(absolute_H, 1, 0) - state_energy(absolute_H, 2, 0)
gap = state_energy(absolute_H, 2, 0) - state_energy(absolute_H, 1, 1)
reverse_gap = state_energy(absolute_H, 0, 2) - state_energy(absolute_H, 1, 1)
assert abs(gap - (tin_ionization - carbon_affinity)) < 1e-10
assert abs(gap - (U - D)) < 1e-10
one_electron_carbon = ground(absolute_H, 1)[2]
three_electron_carbon = ground(absolute_H, 3)[2]
assert abs(one_electron_carbon - 1) < 1e-10
assert abs(three_electron_carbon - 2) < 1e-10


# Locate the ground-state change by bisection, without using its formula.
def boundary_D(U_carbon, U_tin, W):
    low, high = 0.0, 20.0
    for _ in range(45):
        middle = (low + high) / 2
        H = hamiltonian(U_carbon, middle, W=W, tin_U=U_tin)
        if ground(H)[2] > 1.5:
            high = middle
        else:
            low = middle
    return (low + high) / 2


for U_tin, W in ((5, 0), (5, 2), (8, 2), (10, 4)):
    assert abs(boundary_D(U, U_tin, W) - (U - W)) < 1e-7
rough_tin_U = 5.0
unequal_H = hamiltonian(U, D, tin_U=rough_tin_U)
unequal_gap = state_energy(unequal_H, 2, 0) - state_energy(unequal_H, 1, 1)
unequal_reverse = state_energy(unequal_H, 0, 2) - state_energy(unequal_H, 1, 1)

# Temperature: explicit sum over all two-electron states.
temperature = 450.0
kT = boltzmann * temperature / e


def log_ion_fraction(H):
    two = nC + nS == 2
    energies = np.diag(H)
    ions = two & (nC != 1)
    return logsumexp(-energies[ions] / kT) - logsumexp(-energies[two] / kT)


equal_population_U = brentq(
    lambda value: log_ion_fraction(hamiltonian(value, contrast_D)) - np.log(0.5),
    contrast_D - 1, contrast_D + 1)
thermal_shift = contrast_D - equal_population_U
assert abs(thermal_shift - kT * np.log(4)) < 1e-8

# Environment: Born polarization and screened attraction.
coulomb = e / (4 * pi * epsilon_0) * 1e9  # eV nm
separation, ion_radius = 0.5, 0.25
film_permittivity, polar_permittivity = 4.0, 80.0


def pair_stabilization(permittivity, distance, radius):
    polarization = coulomb / radius * (1 - 1 / permittivity)
    return polarization + coulomb / (permittivity * distance)


def outside_field_energy(permittivity, radius):
    radius_m = radius * 1e-9

    def energy_per_scaled_radius(x):
        r = x * radius_m
        field = e / (4 * pi * epsilon_0 * permittivity * r**2)
        density = epsilon_0 * permittivity * field**2 / 2
        return density * 4 * pi * r**2 * radius_m / e

    return quad(energy_per_scaled_radius, 1, np.inf)[0]


polarization_pair = 2 * (outside_field_energy(1, ion_radius)
                        - outside_field_energy(film_permittivity, ion_radius))
screened_attraction = coulomb / (film_permittivity * separation)
film_W = pair_stabilization(film_permittivity, separation, ion_radius)
polar_W = pair_stabilization(polar_permittivity, separation, ion_radius)
assert abs(polarization_pair + screened_attraction - film_W) < 1e-7
vacuum_crossing = brentq(
    lambda r: gap - pair_stabilization(1, r, ion_radius), 0.05, 2)
critical_radius = brentq(
    lambda a: gap - pair_stabilization(film_permittivity, 2 * a, a), 0.05, 1)

relaxation = 0.5
field_MV_cm = 1.0
field_shift = field_MV_cm * 1e8 * separation * 1e-9
decay_length = 0.07
residual_t = bond_t * np.exp(-(separation - bond_length) / decay_length)


def combined(W, hopping=0.0):
    return hamiltonian(U, D + field_shift, hopping, W + relaxation,
                       tin_U=rough_tin_U)


film_H, polar_H = combined(film_W), combined(polar_W)
film_gap = state_energy(film_H, 2, 0) - state_energy(film_H, 1, 1)
polar_gap = state_energy(polar_H, 2, 0) - state_energy(polar_H, 1, 1)
film_energy, _, film_carbon, film_neutral = ground(combined(film_W, residual_t))
polar_energy, _, polar_carbon, polar_neutral = ground(combined(polar_W, residual_t))
assert film_gap > 0 and polar_gap > 0
assert film_neutral > 0.9 and polar_neutral > 0.9

print(f"Inputs: U = {U:.1f} eV; D = {D:.1f} eV; contrast D = {contrast_D:.1f} eV")
print(f"Site levels: carbon {carbon_level:.1f} eV; tin {tin_level:.1f} eV")
print(f"Bond hopping {bond_t:.2f} eV; bond length {bond_length:.2f} nm")
print(f"Tin ionization energy {tin_ionization:.2f} eV")
print(f"Carbon electron affinity {carbon_affinity:.2f} eV")
print(f"C-minus Sn-plus energy above radicals {gap:.2f} eV")
print(f"C-plus Sn-minus energy above radicals {reverse_gap:.2f} eV")
for label, difference in (("Sn-C", D), ("Contrast", contrast_D)):
    energy, deg, carbon, neutral = ground(hamiltonian(U, difference))
    print(f"{label}, t=0: energy {energy:.3f} eV; degeneracy {deg}; "
          f"carbon excess {carbon - 1:.3f}; neutral weight {neutral:.3f}")
    for hopping in (bond_t, 1.0, 0.3, 0.1, 0.01):
        energy, _, carbon, neutral = ground(hamiltonian(U, difference, hopping))
        print(f"{label}, t={hopping:.2f} eV: energy {energy:.6f} eV; "
              f"carbon excess {carbon - 1:.6f}; neutral weight {neutral:.6f}")
print(f"Equality U=D, t=0: degeneracy {ground(hamiltonian(U, U))[1]}")
print(f"Equality, t={resonance_t:.3f} eV: splitting {splitting:.6f} eV; "
      f"carbon excess {resonance_excess:.4f}")
print(f"One electron: number on carbon {one_electron_carbon:.0f}")
print(f"Three electrons: number on carbon {three_electron_carbon:.0f}")
print(f"Rough tin repulsion {rough_tin_U:.1f} eV: forward ion gap "
      f"{unequal_gap:.2f} eV; reverse ion gap {unequal_reverse:.2f} eV")
print(f"Separation {separation:.2f} nm; ion radius {ion_radius:.2f} nm")
print(f"Coulomb constant {coulomb:.5f} eV nm")
print(f"Vacuum ion attraction {coulomb / separation:.3f} eV")
print(f"Vacuum point-charge crossing distance {vacuum_crossing:.3f} nm")
print(f"Film relative permittivity {film_permittivity:.1f}")
print(f"Film polarization, both ions {polarization_pair:.3f} eV")
print(f"Film screened ion attraction {screened_attraction:.3f} eV")
print(f"Film total ion stabilization {film_W:.3f} eV")
print(f"Film critical radius, touching ions, Born model only {critical_radius:.3f} nm")
print(f"Polar relative permittivity {polar_permittivity:.1f}; "
      f"total ion stabilization {polar_W:.3f} eV")
print(f"Assumed ionic relaxation {relaxation:.2f} eV")
print(f"Field {field_MV_cm:.1f} MV/cm: energy shift {field_shift:.3f} eV")
print(f"Temperature {temperature:.0f} K: kT {kT:.4f} eV; "
      f"equal-population shift {thermal_shift:.4f} eV")
print(f"Hopping decay length {decay_length:.3f} nm; residual t {residual_t:.4f} eV")
print(f"Combined film ion gap, t=0 {film_gap:.3f} eV")
print(f"Combined film, residual t: energy {film_energy:.5f} eV; "
      f"carbon excess {film_carbon - 1:.5f}; neutral weight {film_neutral:.5f}")
print(f"Combined polar-medium ion gap, t=0 {polar_gap:.3f} eV")
print(f"Combined polar medium, residual t: energy {polar_energy:.5f} eV; "
      f"carbon excess {polar_carbon - 1:.5f}; neutral weight {polar_neutral:.5f}")
print(f"Log10 ion fraction, vacuum, t=0 "
      f"{log_ion_fraction(hamiltonian(U, D)) / np.log(10):.1f}")
print(f"Log10 ion fraction, combined film, t=0 "
      f"{log_ion_fraction(film_H) / np.log(10):.1f}")
print("PASS")
```

Printed output:

```
Inputs: U = 10.0 eV; D = 3.0 eV; contrast D = 12.0 eV
Site levels: carbon -10.0 eV; tin -7.0 eV
Bond hopping 2.50 eV; bond length 0.22 nm
Tin ionization energy 7.00 eV
Carbon electron affinity 0.00 eV
C-minus Sn-plus energy above radicals 7.00 eV
C-plus Sn-minus energy above radicals 13.00 eV
Sn-C, t=0: energy 0.000 eV; degeneracy 4; carbon excess 0.000; neutral weight 1.000
Sn-C, t=2.50 eV: energy -2.184248 eV; carbon excess 0.078156; neutral weight 0.831665
Sn-C, t=1.00 eV: energy -0.418638 eV; carbon excess 0.024089; neutral weight 0.954702
Sn-C, t=0.30 eV: energy -0.039375 eV; carbon excess 0.002562; neutral weight 0.995331
Sn-C, t=0.10 eV: energy -0.004393 eV; carbon excess 0.000289; neutral weight 0.999474
Sn-C, t=0.01 eV: energy -0.000044 eV; carbon excess 0.000003; neutral weight 0.999995
Contrast, t=0: energy -2.000 eV; degeneracy 1; carbon excess 1.000; neutral weight 0.000
Contrast, t=2.50 eV: energy -4.850592 eV; carbon excess 0.595139; neutral weight 0.391292
Contrast, t=1.00 eV: energy -2.749446 eV; carbon excess 0.779467; neutral weight 0.219102
Contrast, t=0.30 eV: energy -2.086576 eV; carbon excess 0.959999; neutral weight 0.039976
Contrast, t=0.10 eV: energy -2.009955 eV; carbon excess 0.995069; neutral weight 0.004930
Contrast, t=0.01 eV: energy -2.000100 eV; carbon excess 0.999950; neutral weight 0.000050
Equality U=D, t=0: degeneracy 5
Equality, t=0.001 eV: splitting 0.002828 eV; carbon excess 0.5000
One electron: number on carbon 1
Three electrons: number on carbon 2
Rough tin repulsion 5.0 eV: forward ion gap 7.00 eV; reverse ion gap 8.00 eV
Separation 0.50 nm; ion radius 0.25 nm
Coulomb constant 1.43996 eV nm
Vacuum ion attraction 2.880 eV
Vacuum point-charge crossing distance 0.206 nm
Film relative permittivity 4.0
Film polarization, both ions 4.320 eV
Film screened ion attraction 0.720 eV
Film total ion stabilization 5.040 eV
Film critical radius, touching ions, Born model only 0.180 nm
Polar relative permittivity 80.0; total ion stabilization 5.724 eV
Assumed ionic relaxation 0.50 eV
Field 1.0 MV/cm: energy shift 0.050 eV
Temperature 450 K: kT 0.0388 eV; equal-population shift 0.0538 eV
Hopping decay length 0.070 nm; residual t 0.0458 eV
Combined film ion gap, t=0 1.410 eV
Combined film, residual t: energy -0.00463 eV; carbon excess 0.00143; neutral weight 0.99725
Combined polar-medium ion gap, t=0 0.726 eV
Combined polar medium, residual t: energy -0.00800 eV; carbon excess 0.00648; neutral weight 0.99105
Log10 ion fraction, vacuum, t=0 -79.0
Log10 ion fraction, combined film, t=0 -16.4
PASS
```
